# Optimum trap depth and the halved Fowler–Nordheim slope

An electron leaves a TaN gate and enters the conduction band of an Al₂O₃ blocking oxide through a triangular barrier. It can cross in one tunnelling step, or it can stop at a trap and cross in two. This guide derives the trap depth that makes the two-step path fastest, and the field dependence of the resulting current. At each **Predict** prompt, write down an answer before reading on.

## 1. Premises and conventions

The gate is biased negatively, so electrons are pushed from the gate into the oxide. The coordinate $x$ starts at the gate interface and grows into the oxide. The symbol $q>0$ is the elementary charge and $F>0$ is the magnitude of the oxide field. All barrier heights and trap depths are energies. The zero of energy is the Fermi level of the gate.

The derivation rests on these premises:

1. The field is uniform, and image-force lowering is left out. The conduction band edge is then $E_c(x)=\phi_B-qFx$.
2. The oxide is thicker than $\phi_B/(qF)$, so the whole triangle lies inside it.
3. An electron under the barrier has one effective mass $m$ and no transverse kinetic energy. The WKB exponent of a forbidden stretch is $2\int\kappa\,dx$, with $\kappa=\sqrt{2m(E_c-E)}/\hbar$.
4. Both tunnelling steps are elastic.
5. A trap is point-like, holds at most one electron, and lies at a depth $\phi_t$ below the local band edge, with $0<\phi_t<\phi_B$. Traps act independently and have a uniform volume density $n$.
6. Electrons come from a narrow energy window of width $\Delta E$ just below $E=0$. Gate states in this window are filled, so a trapped electron cannot return to the gate. The rates are taken as equal across the window and are evaluated at $E=0$.
7. Conduction band states at the far end of the barrier are empty.
8. Each step has a rate equal to a prefactor times the exponential of minus its WKB exponent. Both prefactors are first set to the same constant $\nu$. Section 7 lets them differ.

## 2. Where is the trap?

**Predict:** Can an elastic path use a trap of given depth at any position?

It cannot. The trap level at position $x$ is $E_c(x)-\phi_t=\phi_B-qFx-\phi_t$. Setting this equal to the electron energy $E=0$ gives

$$x_t=\frac{\phi_B-\phi_t}{qF}.$$

A deep trap must therefore sit near the gate and a shallow one farther away. The electron leaves the forbidden region where $E_c=0$, at

$$x_e=\frac{\phi_B}{qF}.$$

Choosing the depth thus also chooses how the path is divided.

## 3. The two exponents

The first step runs from $0$ to $x_t$. Substitute the local barrier height $w=\phi_B-qFx$, for which $dx=-dw/(qF)$. The limits become $w=\phi_B$ and $w=\phi_t$, and reversing them removes the minus sign:

$$S_1=\frac{2\sqrt{2m}}{\hbar qF}\int_{\phi_t}^{\phi_B}\sqrt{w}\,dw
=\frac{B}{F}\left(\phi_B^{3/2}-\phi_t^{3/2}\right),\qquad B=\frac{4\sqrt{2m}}{3q\hbar}.$$

The second step runs from $x_t$ to $x_e$, where $w$ falls from $\phi_t$ to zero. The same substitution gives

$$S_2=\frac{2\sqrt{2m}}{\hbar qF}\int_0^{\phi_t}\sqrt{w}\,dw=\frac{B\,\phi_t^{3/2}}{F}.$$

**Predict:** How does the sum $S_1+S_2$ depend on the trap depth?

The depth cancels:

$$S_1+S_2=S=\frac{\beta}{F},\qquad \beta=B\phi_B^{3/2}.$$

This $S$ is the exponent of direct tunnelling through the whole triangle. The trap leaves the total unchanged and divides it into two parts. With the dimensionless variable

$$u=\left(\frac{\phi_t}{\phi_B}\right)^{3/2},\qquad 0<u<1,$$

the parts are $S_1=(1-u)S$ and $S_2=uS$.

## 4. The steady rate through one trap

Let $f$ be the probability that the trap is filled. Filling requires an empty trap and emission requires a filled one, so

$$\frac{df}{dt}=R_1(1-f)-R_2f,\qquad R_1=\nu e^{-S_1},\quad R_2=\nu e^{-S_2}.$$

In the steady state $df/dt=0$, which gives $f=R_1/(R_1+R_2)$. The rate at which electrons pass through the trap is

$$R=R_2f=\frac{R_1R_2}{R_1+R_2}.$$

Equivalently, $1/R=1/R_1+1/R_2$: the mean waiting times of the two steps add.

**Predict:** The product $R_1R_2=\nu^2e^{-S}$ does not depend on the depth. Which part of $R$ is left to optimise?

Only the denominator varies with depth. Taking out a common factor,

$$e^{-S_1}+e^{-S_2}=e^{-S/2}\left[e^{-(S_1-S_2)/2}+e^{(S_1-S_2)/2}\right]=2e^{-S/2}\cosh\frac{S_1-S_2}{2}.$$

Since $S_1-S_2=(1-2u)S$, the rate becomes

$$R=\frac{\nu\,e^{-S/2}}{2\cosh\left[(1-2u)S/2\right]}.$$

## 5. The optimum depth

**Predict:** For which $u$ is this rate largest?

The hyperbolic cosine has its single minimum, equal to 1, at zero argument. The rate is therefore largest at $u=1/2$, where $S_1=S_2=S/2$. Converting back to energy and position,

$$\phi_t^{\rm opt}=2^{-2/3}\phi_B,\qquad x_t^{\rm opt}=\left(1-2^{-2/3}\right)\frac{\phi_B}{qF},\qquad R_{\max}=\frac{\nu}{2}e^{-S/2}.$$

The optimum depth is 0.630 times the barrier height, and the trap lies at 0.370 of the tunnelling distance. This is less than halfway because $\kappa$ is largest next to the gate, where the barrier is highest. A shorter stretch there collects half of the exponent.

The optimum depth does not contain $F$. When the field changes, the favoured position moves, but the favoured depth stays the same.

**Predict:** What happens to the rate as $u$ approaches 0 or 1?

One step then carries the whole exponent $S$, and the rate tends to $\nu e^{-S}/(1+e^{-S})$. This is smaller than $\nu e^{-S}$, so a trap at either end of the path gives no exponential gain.

The width of the optimum follows from the same formula. The rate falls to half its maximum where the hyperbolic cosine equals 2:

$$u_\pm=\frac12\pm\frac{\operatorname{arcosh}2}{S},\qquad \phi_\pm=\phi_B\,u_\pm^{2/3}.$$

These points lie between 0 and 1 if $S>2\operatorname{arcosh}2$. A lower field makes $S$ larger and so narrows the range of effective depths.

## 6. From one trap to the slope of the current

The current density requires the number of participating traps per area. Their levels must lie in the window $\Delta E$. Since the trap level changes by $qF$ per unit length, the traps occupy a slice of thickness $\Delta E/(qF)$. Their areal density is $n\Delta E/(qF)$, and each passes a current $qR$:

$$J=q\,\frac{n\,\Delta E}{qF}\,R=\frac{n\,\Delta E}{F}R.$$

At the optimum depth,

$$J=\frac{n\nu\,\Delta E}{2F}\exp\left(-\frac{B\phi_B^{3/2}}{2F}\right).$$

**Predict:** Which logarithm gives a straight line against $1/F$?

The factor $1/F$ must be removed, so $\ln(FJ)$ is linear in $1/F$ and has slope $-\beta/2$. For direct tunnelling, the Fowler–Nordheim law for a triangular barrier at zero temperature without image force is $J_{\rm FN}=AF^2e^{-\beta/F}$, with $A$ independent of the field. The plot of $\ln(J_{\rm FN}/F^2)$ against $1/F$ has slope $-\beta$. Once each current has been freed of its own power of $F$, the trap path has half the slope of the direct path.

### The apparent barrier

Suppose the halved slope is read as if it came from direct tunnelling with the same mass $m$. The apparent barrier $\phi_{\rm app}$ then satisfies

$$B\phi_{\rm app}^{3/2}=\frac12B\phi_B^{3/2}\quad\Rightarrow\quad \phi_{\rm app}=2^{-2/3}\phi_B.$$

It equals the optimum trap depth, because the second step carries exactly the exponent $S/2=B(\phi_t^{\rm opt})^{3/2}/F$. If $\phi_B$ is instead held fixed and the mass is fitted, $B\propto\sqrt m$ gives an apparent mass of $m/4$.

**Predict:** What if the trap current is nevertheless plotted as $\ln(J/F^2)$?

Put $y=1/F$. Then $J/F^2\propto y^3e^{-\beta y/2}$, and

$$\frac{d\ln(J/F^2)}{dy}=-\frac{\beta}{2}+\frac{3}{y}=-\frac{\beta}{2}+3F.$$

The line is now curved and locally less steep than $\beta/2$. Equating the magnitude of this slope to $B\phi'^{3/2}$ gives a local barrier reading

$$\phi'=\phi_B\left(\frac12-\frac3S\right)^{2/3},\qquad S>6,$$

which is smaller than $\phi_{\rm app}$.

### A trap that misses the optimum

**Predict:** If the trap depth is fixed away from the optimum, is the slope of $\ln(FJ)$ steeper or flatter than $-\beta/2$?

Because $FJ\propto R$, differentiate $\ln R$ at fixed $u$:

$$\frac{d\ln(FJ)}{d(1/F)}=-\frac{\beta}{2}\left[1+(1-2u)\tanh\frac{(1-2u)\beta}{2F}\right].$$

The product of $(1-2u)$ and the hyperbolic tangent cannot be negative, since both factors have the same sign. The slope is therefore at least $\beta/2$ in magnitude, with equality at $u=1/2$. The optimum trap gives both the largest rate and the flattest line.

When $|1-2u|S\gg1$, the hyperbolic tangent tends to $\pm1$ and the magnitude of the slope tends to $\beta\max(u,1-u)$. The slower step then sets the slope. The depths belonging to $u$ and $1-u$ give the same value, so the slope alone does not tell a trap that is too deep from one that is too shallow.

## 7. Unequal prefactors

Now let $R_1=\nu_1e^{-S_1}$ and $R_2=\nu_2e^{-S_2}$, with constant prefactors and $r=\nu_1/\nu_2$.

**Predict:** Does the factor one half in the exponent survive?

The product $R_1R_2=\nu_1\nu_2e^{-S}$ is again independent of depth. The inequality of arithmetic and geometric means states $R_1+R_2\ge2\sqrt{R_1R_2}$, so

$$R=\frac{R_1R_2}{R_1+R_2}\le\frac{\sqrt{R_1R_2}}{2}=\frac{\sqrt{\nu_1\nu_2}}{2}\,e^{-S/2}.$$

Equality requires $R_1=R_2$. The rates, and no longer the exponents, must match. Taking logarithms gives $(1-2u)S=\ln r$, hence

$$u^{\rm opt}=\frac12-\frac{\ln r}{2S},\qquad |\ln r|<S.$$

If filling has the larger prefactor, $r>1$, the best trap is shallower and lies farther from the gate. This lengthens the first step and shortens the second.

The local slope for a trap of fixed depth follows from $1/R=1/R_1+1/R_2$:

$$\frac{d\ln R}{d(1/F)}=-\beta\,\frac{(1-u)/R_1+u/R_2}{1/R_1+1/R_2}.$$

At the field where $R_1=R_2$, the fraction equals $1/2$ for any $u$. The slope is again $-\beta/2$ there. What changes is the optimum depth, which now depends on the field through $S$.

## 8. Numerical illustration: a TaN gate on an Al₂O₃ blocking oxide

Consider a model blocking oxide of thickness 12 nm in a field of 0.8 V/nm. The barrier from the TaN Fermi level is assumed to be 3.0 eV, and the effective tunnelling mass is assumed to be 0.3 free-electron masses. The results below belong to this model.

**Predict:** Which condition must be checked first?

The triangle must fit into the oxide. The tunnelling distance is $x_e=$ 3.75 nm, which is less than the thickness, so premise 2 is met.

The direct slope and exponent are $\beta=$ 19.4 V/nm and $S=\beta/F=$ 24.3. The optimum trap divides this exponent into two equal parts of 12.2. Its properties are:

| Quantity | Value |
|---|---|
| Optimum depth $\phi_t^{\rm opt}$ | 1.89 eV |
| Distance from the gate $x_t^{\rm opt}$ | 1.39 nm |
| Depths at half the maximum rate | 1.75 eV and 2.02 eV |
| Two-step factor $R_{\max}/\nu$ | 2.64 × 10⁻⁶ |
| Direct tunnelling factor $e^{-S}$ | 2.79 × 10⁻¹¹ |
| Magnitude of the slope of $\ln(FJ)$ | 9.72 V/nm |

The two-step factor exceeds the direct one by $e^{S/2}/2=$ 9.46 × 10⁴. This compares the tunnelling factors alone; a ratio of currents would also contain the trap density and the prefactors.

Read as direct tunnelling, the slope of $\ln(FJ)$ gives an apparent barrier of 1.89 eV in place of 3.0 eV. Plotting $\ln(J/F^2)$ instead gives a local reading of 1.56 eV at this field. Finally, with an assumed prefactor ratio $r=$ 100, the optimum depth moves to 1.64 eV, while the exponent of the maximum rate remains $S/2$.